# Why a disordered two-dimensional channel has a percolation critical density: a numerical check

```python
# Result under test: a 2D electron channel at distance d from random ionised
# dopants (density n_i) loses its connected conducting path at the density
#     n_c = C * sqrt(n_i) / d ,
# because electron density cannot be negative: voids open and do not screen.
# Reduced units: length d, density sqrt(n_i)/d, energy e^2 sqrt(n_i)/(2 eps).
# In these units the electron repulsion is 1/q and dopant attraction exp(-q)/q.
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2
from scipy.integrate import quad
from scipy.ndimage import label
from scipy.signal import resample

rng = np.random.default_rng(20)
# Six neighbours: a wet crossing exists exactly when no dry one blocks it.
SIX_NEIGHBOURS = np.array([[0, 1, 1], [1, 1, 1], [1, 1, 0]])


def wavenumber(points, box):
    qx = 2 * np.pi * np.fft.fftfreq(points, box / points)
    qy = 2 * np.pi * np.fft.rfftfreq(points, box / points)
    q = np.hypot(qx[:, None], qy[None, :])
    q[0, 0] = np.inf          # removes the uniform (neutralised) component
    return q


def kernels(points, box, kinetic=0.0, gate=None):
    """Repulsion and dopant attraction; gate = its distance beyond dopants."""
    q = wavenumber(points, box)
    if gate is None:
        return 1 / q + kinetic, np.exp(-q) / q
    repulsion = (1 - np.exp(-2 * q * (1 + gate))) / q + kinetic
    return repulsion, (np.exp(-q) - np.exp(-q * (1 + 2 * gate))) / q


def apply(kernel, field):
    return irfft2(kernel * rfft2(field), s=field.shape)


def project(trial, mean_density, shift):
    """Nearest non-negative density with the required mean."""
    for _ in range(60):
        density = np.maximum(trial - shift, 0)
        excess = density.mean() - mean_density
        if abs(excess) < 1e-10:
            break
        wet = np.count_nonzero(density) / density.size
        shift = shift + excess / wet if wet else trial.mean() - mean_density
    return density, shift


def ground_state(attraction, repulsion, mean_density, start=None,
                 tol=3e-5, max_steps=400):
    """Minimise the energy by accelerated projected gradient descent."""
    largest, smallest = repulsion.max(), repulsion.flat[1:].min()
    root = np.sqrt(smallest / largest)
    momentum = (1 - root) / (1 + root)
    if start is None:
        density = np.full(attraction.shape, mean_density)
    else:
        density = start * (mean_density / start.mean())
    probe, shift = density, 0.0
    for _ in range(max_steps):
        slope = apply(repulsion, probe) - attraction
        new, shift = project(probe - slope / largest, mean_density, shift)
        change = new - density
        probe, density = new + momentum * change, new
        if np.abs(change).max() < tol:
            break
    return density, apply(repulsion, density) - attraction


def spans(wet):
    names = label(wet, structure=SIX_NEIGHBOURS)[0]
    first = names[0][names[0] > 0]
    return np.intersect1d(first, names[-1]).size > 0


def crossing_level(field):
    """Lowest level E for which the region field <= E crosses the sample."""
    low, high = field.min(), field.max()
    for _ in range(14):
        middle = (low + high) / 2
        if spans(field <= middle):
            high = middle
        else:
            low = middle
    return high


def threshold(attraction, repulsion):
    low, high, density = 0.0, 0.4, None
    for _ in range(7):
        middle = (low + high) / 2
        density, _u = ground_state(attraction, repulsion, middle, density)
        if spans(density > 0):
            high = middle
        else:
            low = middle
    return (low + high) / 2, np.mean(density > 0)


def dopant_noise(points, box, dopants_per_d2):
    cell = (box / points) ** 2
    counts = rng.poisson(dopants_per_d2 * cell, (points, points))
    return counts / (cell * np.sqrt(dopants_per_d2))


def mean_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


# ---- Example: GaAs channel, rough typical parameters (SI) ----
kappa, mass_ratio, temperature = 12.9, 0.067, 1.0
d, n_i, gate_gap, freeze_T = 50e-9, 1e16, 100e-9, 100.0
e, kB, hbar = const.e, const.k, const.hbar
mass = mass_ratio * const.m_e
eps = const.epsilon_0 * kappa
dos = mass / (np.pi * hbar**2)                   # two spins, one valley
q_tf = e**2 * dos / (2 * eps)
energy_unit = e**2 * np.sqrt(n_i) / (2 * eps)    # J
density_unit = np.sqrt(n_i) / d                  # m^-2
meV = 1e-3 * e
dopants_per_d2 = n_i * d**2

# ---- Linear screening: compressibility of an ideal 2D gas (kT = D = 1) ----
def gas_density(mu):
    return quad(lambda E: 1 / (1 + np.exp(E - mu)), 0, 60, epsabs=1e-12)[0]

numeric_slope = (gas_density(0.301) - gas_density(0.299)) / 0.002
assert abs(numeric_slope - (1 - np.exp(-gas_density(0.3)))) < 1e-5

# ---- Rms density of perfect screening, from the real-space image charge ----
sigma = 1 / np.sqrt(8 * np.pi)
variance = quad(lambda r: 2 * np.pi * r
                * (1 / (2 * np.pi * (1 + r * r)**1.5))**2, 0, np.inf)[0]
assert abs(variance - sigma**2) < 1e-8

# ---- Solver against the closed-form stripe solution ----
N, L = 64, 32.0
repulsion, attraction_kernel = kernels(N, L)
k, amplitude, mean_stripe = 2 * np.pi / L, 0.3, 0.1
x = np.arange(N) * L / N
stripe_pull = np.repeat((amplitude * np.cos(k * x) / k)[:, None], N, axis=1)
stripe, _u = ground_state(stripe_pull, repulsion, mean_stripe,
                          tol=1e-9, max_steps=1000)
stripe_peak = 2 * np.sqrt(mean_stripe * amplitude)
stripe_area = 2 / np.pi * np.arcsin(np.sqrt(mean_stripe / amplitude))
assert abs(stripe.max() / stripe_peak - 1) < 0.04        # grid error
assert abs(np.mean(stripe > 0) - stripe_area) < 0.035    # two grid rows

# ---- Percolation threshold with point dopants ----
samples = 40
noises = [dopant_noise(N, L, dopants_per_d2) for _ in range(samples)]
pulls = [apply(attraction_kernel, w) for w in noises]
responses = [apply(np.exp(-wavenumber(N, L)), w) for w in noises]
found = np.array([threshold(p, repulsion) for p in pulls])
C, C_err = mean_error(found[:, 0])
wet_at_threshold = found[:, 1].mean()
assert 5 * C_err < C < sigma

sampled_sigma = np.sqrt(np.mean(np.square(responses)))
assert abs(sampled_sigma / sigma - 1) < 0.05   # finite box and sampling
clipped = np.mean(np.maximum(responses, 0))
assert abs(clipped * 4 * np.pi - 1) < 0.06     # finite box and sampling

# Control: if negative density were allowed, the threshold would be at zero.
linear_C, linear_err = mean_error([crossing_level(-g) for g in responses])
assert abs(linear_C) < 4 * linear_err
assert C - linear_C > 5 * np.hypot(C_err, linear_err)

# Equilibrium conditions: flat potential in puddles, higher in voids.
n_test, u_test = ground_state(pulls[0], repulsion, C, tol=1e-9, max_steps=1000)
mu_test = u_test[n_test > 0].mean()
assert np.ptp(u_test[n_test > 0]) < 1e-4
assert (u_test[n_test == 0] - mu_test).min() > -1e-4

# Square-root law: a quarter of the dopants should halve n_c.
sparse = [threshold(apply(attraction_kernel,
                          dopant_noise(N, L, dopants_per_d2 / 4)),
                    repulsion)[0] for _ in range(30)]
C_sparse, sparse_err = mean_error(sparse)
assert abs(C_sparse - C) < 4 * np.hypot(C_err, sparse_err)
density_ratio = 2 * C / C_sparse
ratio_err = density_ratio * np.hypot(C_err / C, sparse_err / C_sparse)

# Smaller box with the same grid step.
rep_small, att_small = kernels(40, 20.0)
small = [threshold(apply(att_small, dopant_noise(40, 20.0, dopants_per_d2)),
                   rep_small)[0] for _ in range(40)]
C_small, small_err = mean_error(small)
assert abs(C_small - C) < 4 * np.hypot(C_err, small_err)

# Finer grid with the same dopants.
rep_fine = kernels(96, L)[0]
fine = [threshold(resample(resample(p, 96, axis=0), 96, axis=1), rep_fine)[0]
        for p in pulls[:8]]
grid_ratio = np.mean(fine) / found[:8, 0].mean()
assert abs(grid_ratio - 1) < 0.08

# ---- Loss of screening as the channel empties ----
factors = np.array([4.0, 2.0, 1.0, 0.5])
profile = np.zeros((len(factors), 3))
for i, factor in enumerate(factors):
    rows = []
    for pull in pulls[:12]:
        n, u = ground_state(pull, repulsion, factor * C, tol=1e-6)
        barrier = max(crossing_level(u) - u[n > 0].mean(), 0)
        rows.append([np.mean(n > 0), u.std(), barrier])
    profile[i] = np.mean(rows, axis=0)
assert np.all(np.diff(profile[:, 1]) > 0)
assert profile[3, 2] > profile[1, 2]

# ---- Effects left out of the main model ----
def paired_ratio(**options):
    rep, att = kernels(N, L, **options)
    changed = [threshold(apply(att, w), rep)[0] for w in noises[:12]]
    return np.mean(changed) / found[:12, 0].mean()

gate_ratio = paired_ratio(gate=gate_gap / d)
kinetic_ratio = paired_ratio(kinetic=1 / (q_tf * d))
assert gate_ratio < 1 and kinetic_ratio < 1

n_c = C * density_unit
fermi = n_c / dos
screen_factor = 1 - np.exp(-fermi / (kB * temperature))
bohr = 4 * np.pi * eps * hbar**2 / (mass * e**2)
r_s = 1 / (bohr * np.sqrt(np.pi * n_c))
exchange_factor = 1 - np.sqrt(2) * r_s / np.pi
linear_rms = energy_unit * np.sqrt(quad(
    lambda q: q * np.exp(-2 * q) / (q + q_tf * d)**2 / (2 * np.pi),
    0, np.inf)[0])
barrier_half = profile[3, 2] * energy_unit
saddle_quantum = hbar * np.sqrt(2 * barrier_half / mass) / d
tunnel_T = saddle_quantum / (2 * np.pi * kB)
field = e * n_i / eps
debye = e**2 * n_i * d / (2 * eps * kB * freeze_T)
correlated = np.sqrt(quad(lambda q: q * np.exp(-2 * q) * q / (q + debye)
                          / (2 * np.pi), 0, np.inf)[0]) / sigma

cm2 = 1e-4
print(f"relative permittivity: {kappa}; mass / electron mass: {mass_ratio}")
print(f"dopant distance d: {d*1e9:.0f} nm; temperature: {temperature:.1f} K")
print(f"dopant density n_i: {n_i*cm2:.2e} cm^-2")
print(f"dopants per d^2: {dopants_per_d2:.1f}")
print(f"effective Bohr radius: {bohr*1e9:.2f} nm")
print(f"Thomas-Fermi wavenumber: {q_tf*1e-9:.3f} nm^-1; times d: {q_tf*d:.2f}")
print(f"density unit sqrt(n_i)/d: {density_unit*cm2:.3e} cm^-2")
print(f"energy unit: {energy_unit/meV:.2f} meV")
print(f"rms density, reduced: formula {sigma:.4f}, dopants {sampled_sigma:.4f}")
print(f"rms density: {sigma*density_unit*cm2:.3e} cm^-2")
print(f"stripe test, mean {mean_stripe}, amplitude {amplitude} (reduced)")
print(f"stripe peak: formula {stripe_peak:.4f}, solver {stripe.max():.4f}")
print(f"stripe area: formula {stripe_area:.3f}, solver {np.mean(stripe>0):.3f}")
print(f"samples: {samples}; box side / d: {L:.0f}; grid step / d: {L/N:.2f}")
print(f"threshold if negative density allowed: {linear_C:.4f} +- {linear_err:.4f}")
print(f"clipped estimate: 1/(4 pi) = {1/(4*np.pi):.4f}, sampled {clipped:.4f}")
print(f"coefficient C: {C:.4f} +- {C_err:.4f} (standard error)")
print(f"C / reduced rms density: {C/sigma:.3f}")
print(f"puddle area fraction at threshold: {wet_at_threshold:.3f}")
print(f"C with a quarter of the dopants: {C_sparse:.4f} +- {sparse_err:.4f}")
print(f"n_c ratio for 4 times the dopants: {density_ratio:.2f} +- {ratio_err:.2f}")
print(f"C in box of side 20 d: {C_small:.4f} +- {small_err:.4f}")
print(f"C ratio, finer grid / main grid: {grid_ratio:.3f}")
print(f"critical density n_c: {n_c*cm2:.3e} cm^-2 = {n_c:.3e} m^-2")
print(f"standard error of n_c: {C_err*density_unit*cm2:.1e} cm^-2")
print("n/n_c | density cm^-2 | puddle area | rms potential meV | barrier meV")
for factor, (area, rms, barrier) in zip(factors, profile):
    print(f"{factor:.1f} | {factor*n_c*cm2:.2e} | {area:.3f} | "
          f"{rms*energy_unit/meV:.3f} | {barrier*energy_unit/meV:.3f}")
print(f"rms potential, linear Thomas-Fermi: {linear_rms/meV:.3f} meV")
print(f"Fermi energy at n_c: {fermi/meV:.3f} meV")
print(f"thermal energy kT: {kB*temperature/meV:.4f} meV")
print(f"linear screening at n_c / its T=0 value: {screen_factor:.5f}")
print(f"n_c ratio with gate {gate_gap*1e9:.0f} nm past dopants: {gate_ratio:.3f}")
print(f"n_c ratio with kinetic energy: {kinetic_ratio:.3f}")
print(f"interaction parameter r_s at n_c: {r_s:.2f}")
print(f"inverse compressibility factor with exchange: {exchange_factor:.2f}")
print(f"saddle quantum at n_c/2, rough: {saddle_quantum/meV:.2f} meV")
print(f"tunnelling-to-thermal crossover, rough: {tunnel_T:.2f} K")
print(f"field between dopants and gate: {field*1e-8:.3f} MV/cm")
print(f"dopant charge freezing temperature: {freeze_T:.0f} K")
print(f"Debye wavenumber of dopant charge times d: {debye:.1f}")
print(f"rms density ratio with frozen correlations: {correlated:.3f}")
print("tests ok")
```

It prints:

```
relative permittivity: 12.9; mass / electron mass: 0.067
dopant distance d: 50 nm; temperature: 1.0 K
dopant density n_i: 1.00e+12 cm^-2
dopants per d^2: 25.0
effective Bohr radius: 10.19 nm
Thomas-Fermi wavenumber: 0.196 nm^-1; times d: 9.81
density unit sqrt(n_i)/d: 2.000e+11 cm^-2
energy unit: 70.14 meV
rms density, reduced: formula 0.1995, dopants 0.1979
rms density: 3.989e+10 cm^-2
stripe test, mean 0.1, amplitude 0.3 (reduced)
stripe peak: formula 0.3464, solver 0.3464
stripe area: formula 0.392, solver 0.391
samples: 40; box side / d: 32; grid step / d: 0.50
threshold if negative density allowed: -0.0011 +- 0.0054
clipped estimate: 1/(4 pi) = 0.0796, sampled 0.0790
coefficient C: 0.0914 +- 0.0040 (standard error)
C / reduced rms density: 0.458
puddle area fraction at threshold: 0.433
C with a quarter of the dopants: 0.0979 +- 0.0041
n_c ratio for 4 times the dopants: 1.87 +- 0.11
C in box of side 20 d: 0.0959 +- 0.0055
C ratio, finer grid / main grid: 0.996
critical density n_c: 1.828e+10 cm^-2 = 1.828e+14 m^-2
standard error of n_c: 7.9e+08 cm^-2
n/n_c | density cm^-2 | puddle area | rms potential meV | barrier meV
4.0 | 7.31e+10 | 0.959 | 0.701 | 0.001
2.0 | 3.66e+10 | 0.720 | 4.389 | 0.002
1.0 | 1.83e+10 | 0.438 | 10.012 | 0.215
0.5 | 9.14e+09 | 0.239 | 15.809 | 8.404
rms potential, linear Thomas-Fermi: 1.301 meV
Fermi energy at n_c: 0.653 meV
thermal energy kT: 0.0862 meV
linear screening at n_c / its T=0 value: 0.99949
n_c ratio with gate 100 nm past dopants: 0.947
n_c ratio with kinetic energy: 0.902
interaction parameter r_s at n_c: 4.10
inverse compressibility factor with exchange: -0.84
saddle quantum at n_c/2, rough: 2.77 meV
tunnelling-to-thermal crossover, rough: 5.11 K
field between dopants and gate: 0.140 MV/cm
dopant charge freezing temperature: 100 K
Debye wavenumber of dopant charge times d: 40.7
rms density ratio with frozen correlations: 0.154
tests ok
```
